**Mid-gap transmission of a quarter-wave phonon mirror**

The program tests \(T=4/(r^N+r^{-N})^2\), the energy fraction transmitted at normal incidence by \(N\) quarter-wave bilayers of impedance ratio \(r\) between identical media, at the centre of the first gap. It solves the displacement and stress conditions at all interfaces and asserts agreement with the formula for four outer impedances, both layer orders and several \(N\). For \(r=1.2\) and \(N=10\) both routes give 9.910 percent. The gap edges are asserted against the eigenfrequencies of a discretized unit cell. For random layer phases, the sampled geometric-mean transmission is 85.0 percent against a predicted 84.7 percent; the assertion allows five standard errors in the mean of \(\ln T\). A chain of atomic planes is asserted to approach the continuum result as the planes are refined. The remaining output sizes a GaAs/AlAs example with rough material values, where changing \(r\) to 1.18 or 1.22 moves the transmission to about 14 or 7 percent.

## Numerical check

```python
"""
Result under test: N quarter-wave acoustic bilayers with impedance ratio r,
between identical media, transmit at the centre of the first gap the energy
fraction T = 4/(r**N + r**-N)**2 = sech(N ln r)**2, at normal incidence.
For r = 1.2 and N = 10 this is about 10 percent.

Symbols: Z = density * sound speed (impedance), phase = omega * thickness / speed,
f0 = frequency at which each layer is a quarter wavelength thick,
p = minus the normal stress, w = particle velocity, time factor exp(-i omega t).
"""
import numpy as np
from scipy.constants import h as planck, k as boltzmann, e as charge

rng = np.random.default_rng(12)


def match_interfaces(Z, phase, Z_in, Z_out):
    """Solve displacement and stress continuity at all interfaces; return T, R."""
    n = len(Z)
    size = 2 * n + 2            # reflected, (forward, backward) per layer, transmitted
    A = np.zeros((size, size), complex)
    b = np.zeros(size, complex)
    A[0, 0], A[0, 1], A[0, 2], b[0] = 1, -1, -1, -1
    A[1, 0], A[1, 1], A[1, 2], b[1] = -Z_in, -Z[0], Z[0], -Z_in
    for j in range(n):
        row, col = 2 * j + 2, 2 * j + 1
        fwd, bwd = np.exp(1j * phase[j]), np.exp(-1j * phase[j])
        A[row, col], A[row, col + 1] = fwd, bwd
        A[row + 1, col], A[row + 1, col + 1] = Z[j] * fwd, -Z[j] * bwd
        if j < n - 1:
            A[row, col + 2], A[row, col + 3] = -1, -1
            A[row + 1, col + 2], A[row + 1, col + 3] = -Z[j + 1], Z[j + 1]
        else:
            A[row, col + 2] = -1
            A[row + 1, col + 2] = -Z_out
    x = np.linalg.solve(A, b)
    return Z_out / Z_in * abs(x[-1])**2, abs(x[0])**2


def transfer_T(Z, phase, Z_in, Z_out):
    """Carry (p, w) from exit to entry; phases may be arrays over samples."""
    p, w = 1.0 + 0j, 1.0 / Z_out + 0j
    for z, ph in zip(Z[::-1], phase[::-1]):
        c, s = np.cos(ph), np.sin(ph)
        p, w = c * p - 1j * z * s * w, -1j * s / z * p + c * w
    return Z_in / Z_out / np.abs((p + Z_in * w) / 2)**2


def formula_T(r, N, media_ratio=1.0):
    return 4 * media_ratio / (r**N + media_ratio * r**-N)**2


r, N = 1.2, 10
quarter = np.pi / 2
stack = [r, 1.0] * N            # impedances in units of the second layer's
T_center, R_center = match_interfaces(stack, [quarter] * (2 * N), r, r)

# Main result: several outer media, both layer orders, several stack lengths
for Z0 in (0.3, 1.0, 1.2, 4.0):
    for layers in (stack, stack[::-1]):
        T, R = match_interfaces(layers, [quarter] * (2 * N), Z0, Z0)
        assert abs(T - formula_T(r, N)) < 1e-11
        assert abs(T + R - 1) < 1e-11
T_by_N = {}
for n in (1, 5, 10, 20):
    T_by_N[n] = match_interfaces([r, 1.0] * n, [quarter] * (2 * n), r, r)[0]
    assert abs(T_by_N[n] - 1 / np.cosh(n * np.log(r))**2) < 1e-11
assert 0.095 < T_center < 0.105

# Unequal outer media change the result
T_unequal = match_interfaces(stack, [quarter] * (2 * N), r, 1.0)[0]
assert abs(T_unequal - formula_T(r, N, r)) < 1e-11
assert abs(T_unequal - T_center) > 0.01

# Away from the gap centre the outer impedance matters
off = [0.97 * quarter] * (2 * N)
T_off_same = match_interfaces(stack, off, r, r)[0]
T_off_stiff = match_interfaces(stack, off, 3 * r, 3 * r)[0]
assert abs(T_off_same - T_off_stiff) > 0.01

# Transfer recursion against interface matching on a random stack
Zr, pr = rng.uniform(0.5, 2, 7), rng.uniform(0, 3, 7)
assert abs(transfer_T(Zr, pr, 0.8, 1.7) - match_interfaces(Zr, pr, 0.8, 1.7)[0]) < 1e-11

# Gap edges: diagonalize one unit cell, antiperiodic displacement, travel-time grid
cells = 200
step = 1.0 / cells              # travel time through one layer is 1
Zc = np.array([r] * cells + [1.0] * cells)
size = 2 * cells
mass = (Zc + np.roll(Zc, 1)) * step / 2
K = np.zeros((size, size))
for i in range(size):
    j = (i + 1) % size
    sign = -1.0 if j == 0 else 1.0
    K[i, i] += Zc[i] / step
    K[j, j] += Zc[i] / step
    K[i, j] -= sign * Zc[i] / step
    K[j, i] -= sign * Zc[i] / step
eig = np.linalg.eigvalsh(K / np.sqrt(np.outer(mass, mass)))
edges_numeric = np.sqrt(eig[:2]) / quarter
half_gap = 2 / np.pi * np.arcsin((r - 1) / (r + 1))
edges = np.array([1 - half_gap, 1 + half_gap])
assert np.max(np.abs(edges_numeric - edges)) < 1e-5   # grid error of order step**2
# No gap lies lower: the Bloch cosine stays inside (-1, 1) below the lower edge
ph = np.linspace(1e-3, edges[0] * quarter - 1e-3, 2000)
bloch = np.cos(ph)**2 - 0.5 * (r + 1 / r) * np.sin(ph)**2
assert np.all(np.abs(bloch) < 1)

# In-phase echoes: arguments of tanh add over the 2N interfaces
echo = match_interfaces([1.0], [0.7], r, 1.0)[1]**0.5   # one interface only
assert abs(np.tanh(2 * N * np.arctanh(echo))**2 - R_center) < 1e-11
# Random layer phases: mean of ln T is the sum over single interfaces
samples = 20000
random_phase = rng.uniform(0, 2 * np.pi, (2 * N, samples))
lnT = np.log(transfer_T(stack, random_phase, r, r))
stderr = lnT.std() / np.sqrt(samples)
lnT_law = 2 * N * np.log(1 - echo**2)
assert abs(lnT.mean() - lnT_law) < 5 * stderr

# Spectrum for outer medium equal to the first layer material
x = np.linspace(0, 2, 4001)     # frequency / f0
spectrum = transfer_T(stack, [quarter * x] * (2 * N), r, r)
assert np.argmin(spectrum) == 2000
assert np.max(np.abs(spectrum - spectrum[::-1])) < 1e-9
T_mean = spectrum[:-1].mean()   # one full period
T_edge = transfer_T(stack, [quarter * edges[0]] * (2 * N), r, r)

# Worked example: rough GaAs and AlAs values, longitudinal waves
f0 = 0.2e12
rho1, v1, rho2 = 5300.0, 4700.0, 3700.0
v2 = rho1 * v1 / (r * rho2)
mono = 0.283e-9
d1, d2 = v1 / (4 * f0), v2 / (4 * f0)
omega = 2 * np.pi * f0
n1, n2 = round(d1 / mono), round(d2 / mono)


def plane_chain_T(split=1, mix=1):
    """Newton's equation for atomic planes; 'split' planes per monolayer,
    composition averaged over 'mix' neighbouring planes; GaAs on both sides."""
    a = mono / split
    pad = 10 * split
    frac = np.array([0.0] * pad + ([0.0] * (n1 * split) + [1.0] * (n2 * split)) * N
                    + [0.0] * pad)
    frac = np.convolve(frac, np.ones(mix) / mix, mode="same")
    m = (rho1 + (rho2 - rho1) * frac) * a
    s1, s2 = 1 / (rho1 * v1**2), 1 / (rho2 * v2**2)
    s = s1 + (s2 - s1) * frac
    spring = 2 / (a * (s[:-1] + s[1:]))
    theta = 2 * np.arcsin(omega * a / (2 * v1))
    right, here = np.exp(1j * theta), 1.0 + 0j
    for j in range(len(m) - 2, 0, -1):
        left = here + (-m[j] * omega**2 * here - spring[j] * (right - here)) / spring[j - 1]
        right, here = here, left
    incident = (right - here * np.exp(-1j * theta)) / (2j * np.sin(theta))
    return 1 / abs(incident)**2


ph1, ph2 = omega * n1 * mono / v1, omega * n2 * mono / v2
T_rounded = transfer_T(stack, [ph1, ph2] * N, r, r)
T_chain = plane_chain_T()
T_chain_fine = plane_chain_T(split=8)
assert abs(T_chain_fine - T_rounded) < 1e-4           # remaining plane spacing
assert abs(T_chain_fine - T_rounded) < abs(T_chain - T_rounded)
T_mixed = plane_chain_T(mix=4)

# Independent thickness errors of -1, 0 or +1 monolayer in every layer
errors = rng.integers(-1, 2, (2 * N, samples)) * mono
thick = np.array([d1, d2] * N)[:, None] + errors
speed = np.array([v1, v2] * N)[:, None]
T_rough = transfer_T(stack, omega * thick / speed, r, r)


def absorbing_T(path):
    """Energy mean free path 'path' inside the stack, lossless outside."""
    loss = [1 + 1j * v / (2 * omega * path) for v in (v1, v2)]
    Z = [r / loss[0], 1.0 / loss[1]] * N
    return transfer_T(Z, [quarter * loss[0], quarter * loss[1]] * N, r, r)


T_loss1, T_loss10 = absorbing_T(1e-6), absorbing_T(10e-6)
assert T_loss1 < T_loss10 < T_center
T_low = match_interfaces([1.18, 1.0] * N, [quarter] * (2 * N), 1.18, 1.18)[0]
T_high = match_interfaces([1.22, 1.0] * N, [quarter] * (2 * N), 1.22, 1.22)[0]


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Impedance ratio r", r, "", 2)
print("Number of bilayers N:", N)
show("N ln r", N * np.log(r), "", 4)
show("r^N", r**N, "", 4)
show("r^-N", r**-N, "", 4)
show("Transmission, gap centre, formula", 100 * formula_T(r, N), "percent")
show("Transmission, gap centre, interface matching", 100 * T_center, "percent")
show("Reflection, gap centre, interface matching", 100 * R_center, "percent")
for n, value in T_by_N.items():
    show(f"Transmission at gap centre for {n} bilayers", 100 * value, "percent")
show("Transmission, entry medium Z1, exit medium Z2", 100 * T_unequal, "percent")
show("Transmission at 0.97 f0, outer impedance Z1", 100 * T_off_same, "percent")
show("Transmission at 0.97 f0, outer impedance 3 Z1", 100 * T_off_stiff, "percent")
show("One interface, amplitude reflection", echo, "", 5)
show("One interface, energy reflection", 100 * echo**2, "percent")
show("Random phases, exp(mean ln T), sampled", 100 * np.exp(lnT.mean()), "percent", 2)
show("Random phases, exp(mean ln T), law", 100 * np.exp(lnT_law), "percent", 2)
print("Example: GaAs/AlAs in GaAs, rough typical values")
show("Frequency f0", f0 / 1e12, "THz", 2)
show("GaAs density", rho1 / 1000, "g/cm3", 2)
show("AlAs density", rho2 / 1000, "g/cm3", 2)
show("GaAs sound speed", v1 / 1000, "km/s", 2)
show("AlAs sound speed set by r", v2 / 1000, "km/s")
show("GaAs layer thickness", d1 * 1e9, "nm")
show("AlAs layer thickness", d2 * 1e9, "nm")
show("Stack thickness", N * (d1 + d2) * 1e9, "nm", 1)
show("Lower gap edge", edges[0] * f0 / 1e12, "THz", 4)
show("Upper gap edge", edges[1] * f0 / 1e12, "THz", 4)
show("Gap width / f0", 100 * (edges[1] - edges[0]), "percent", 2)
show("Transmission at gap edge", 100 * T_edge, "percent", 2)
show("Mean transmission from 0 to 2 f0", 100 * T_mean, "percent", 2)
show("Phonon energy h f0", planck * f0 / charge * 1000, "meV")
show("kT at 300 K", boltzmann * 300 / charge * 1000, "meV", 2)
print("Neglected effects, transmission at f0:")
show("Impedance ratio 1.18", 100 * T_low, "percent", 2)
show("Impedance ratio 1.22", 100 * T_high, "percent", 2)
show("Monolayer height", mono * 1e9, "nm")
print("Whole monolayers, GaAs and AlAs:", n1, n2)
show("Whole monolayers, continuum", 100 * T_rounded, "percent", 4)
show("Whole monolayers, plane chain", 100 * T_chain, "percent", 4)
show("Plane chain with 8 planes per monolayer", 100 * T_chain_fine, "percent", 4)
show("Plane chain, interfaces mixed over 4 monolayers", 100 * T_mixed, "percent", 2)
show("Random errors up to 1 monolayer, mean", 100 * T_rough.mean(), "percent", 2)
show("Random errors up to 1 monolayer, std deviation", 100 * T_rough.std(), "percent", 2)
show("Absorption, assumed mean free path 1 um", 100 * T_loss1, "percent", 2)
show("Absorption, assumed mean free path 10 um", 100 * T_loss10, "percent", 2)
print("ALL CHECKS PASSED")
```

Output:

```
Impedance ratio r: 1.20
Number of bilayers N: 10
N ln r: 1.8232
r^N: 6.1917
r^-N: 0.1615
Transmission, gap centre, formula: 9.910 percent
Transmission, gap centre, interface matching: 9.910 percent
Reflection, gap centre, interface matching: 90.090 percent
Transmission at gap centre for 1 bilayers: 96.748 percent
Transmission at gap centre for 5 bilayers: 47.886 percent
Transmission at gap centre for 10 bilayers: 9.910 percent
Transmission at gap centre for 20 bilayers: 0.272 percent
Transmission, entry medium Z1, exit medium Z2: 11.772 percent
Transmission at 0.97 f0, outer impedance Z1: 12.391 percent
Transmission at 0.97 f0, outer impedance 3 Z1: 8.170 percent
One interface, amplitude reflection: 0.09091
One interface, energy reflection: 0.826 percent
Random phases, exp(mean ln T), sampled: 84.97 percent
Random phases, exp(mean ln T), law: 84.71 percent
Example: GaAs/AlAs in GaAs, rough typical values
Frequency f0: 0.20 THz
GaAs density: 5.30 g/cm3
AlAs density: 3.70 g/cm3
GaAs sound speed: 4.70 km/s
AlAs sound speed set by r: 5.610 km/s
GaAs layer thickness: 5.875 nm
AlAs layer thickness: 7.013 nm
Stack thickness: 128.9 nm
Lower gap edge: 0.1884 THz
Upper gap edge: 0.2116 THz
Gap width / f0: 11.59 percent
Transmission at gap edge: 23.08 percent
Mean transmission from 0 to 2 f0: 91.37 percent
Phonon energy h f0: 0.827 meV
kT at 300 K: 25.85 meV
Neglected effects, transmission at f0:
Impedance ratio 1.18: 13.59 percent
Impedance ratio 1.22: 7.22 percent
Monolayer height: 0.283 nm
Whole monolayers, GaAs and AlAs: 21 25
Whole monolayers, continuum: 10.1674 percent
Whole monolayers, plane chain: 10.1368 percent
Plane chain with 8 planes per monolayer: 10.1669 percent
Plane chain, interfaces mixed over 4 monolayers: 10.57 percent
Random errors up to 1 monolayer, mean: 10.36 percent
Random errors up to 1 monolayer, std deviation: 0.30 percent
Absorption, assumed mean free path 1 um: 9.26 percent
Absorption, assumed mean free path 10 um: 9.84 percent
ALL CHECKS PASSED
```
